Uniqueness of the continuation from Matsubara points (Baym–Mermin theorem)

THE STATEMENT

1. On the frequencies. Let β = 1/(k_B T) with T > 0. Frequencies are measured as energies (ħ = 1), real energies x are counted from the chemical potential, and the imaginary time τ is an inverse energy. The Fermi function is f(x) = 1/(exp(βx) + 1). A fermionic Green function or self-energy F(τ) has the Matsubara values

F(iω_n) = ∫₀^β exp(iω_n τ) F(τ) dτ,   ω_n = (2n + 1)π/β.   (1)

The points iω_n with n ≥ 0 lie in the upper half-plane but have no accumulation point there, so the identity theorem does not apply to them. The function exp(βz) + 1 vanishes at all of them without vanishing identically. Uniqueness therefore needs a condition beyond analyticity.

2. On the growth condition. Call F(z) admissible if it is analytic in Im z > 0 and bounded in Im z ≥ η for some η with 0 < η < ω_0. The theorem reads: two admissible functions that agree at iω_n for all n ≥ 0 agree throughout Im z > 0.

Decay as 1/z makes an analytic function admissible, provided it means |F(z)| ≤ const/|z| for all large |z| in the upper half-plane, with one constant for all directions. What remains of the region Im z ≥ η is compact, and a continuous function is bounded there.

3. On the margin η. Consider a function with a spectral representation,

F(z) = ∫ A(x)/(z − x) dx,   M = ∫ |A(x)| dx < ∞,   (2)

where A is real and may contain delta functions. Such a function can have poles or logarithms on the real axis, so it need not be bounded in the whole upper half-plane. But |z − x| ≥ Im z gives

|F(z)| ≤ M/Im z,   (3)

so it is admissible. The density A is recovered, as a distribution, from −Im F(x + iy)/π as y → 0+. Route A below proves the theorem for all admissible functions. Route B proves it for functions of the form (2) by real analysis, with no step borrowed from route A.

ROUTE A: COUNTING ZEROS IN A HALF-PLANE

4. On the factor that carries one zero. Let Δ be the difference of two admissible functions with the same Matsubara values. Taking the larger of their two margins as η, we have |Δ| ≤ C in Im z ≥ η for some constant C. Shift the origin by writing ζ = z − iη = ξ + iy and a_n = ω_n − η > 0. Then Δ is analytic on the closed half-plane y ≥ 0 and vanishes at ζ = ia_n. Define

b_n(ζ) = (ζ − ia_n)/(ζ + ia_n).

The squared moduli of numerator and denominator differ by 4ya_n, so

|b_n|² = 1 − 4ya_n/[ξ² + (y + a_n)²].   (4)

Thus b_n has a simple zero at ia_n, modulus 1 on the line y = 0, and modulus below 1 above that line. The finite Blaschke product B_N = b_0 b_1 … b_(N−1) carries the first N zeros.

5. On dividing out the zeros at no cost. The quotient Δ/B_N is analytic in y ≥ 0, because each zero of B_N is simple and is also a zero of Δ. Apply the maximum modulus principle to a half-disc of radius L > a_(N−1) centred on ζ = 0. On its straight edge |B_N| = 1, so the quotient is at most C in modulus. On its arc |b_n| ≥ (L − a_n)/(L + a_n), so the quotient is at most C times the product of the N factors (L + a_n)/(L − a_n). At fixed N this product tends to 1 as L → ∞. Hence

|Δ| ≤ C |B_N(ζ)|   for y ≥ 0 and every N.   (5)

The growth condition has entered through the constant C, which bounds Δ on the edge and on the arc and does not depend on N.

6. On where the divergent sum enters. Fix a point with y > 0. For all n from some n₁ on, a_n ≥ |ζ|, and the denominator in (4) obeys

ξ² + (y + a_n)² = |ζ + ia_n|² ≤ (|ζ| + a_n)² ≤ 4a_n².

For these n we have |b_n|² ≤ 1 − y/a_n ≤ exp(−y/ω_n). The earlier factors are at most 1, so

|B_N|² ≤ exp(−y ∑_n 1/ω_n),   n = n₁, …, N − 1.   (6)

Since 1/ω_n = β/[(2n + 1)π], the sum grows without limit, as a harmonic series does. So B_N → 0, and (5) forces Δ = 0 at every point with Im z > η. That region is open, so the identity theorem now applies and gives Δ = 0 in all of Im z > 0. This proves the theorem.

With any fixed energy E₀ as a scale, the Blaschke sum of the zeros is ∑_n a_n/(E₀² + a_n²). The ratio of its terms to 1/ω_n tends to 1, so its divergence is the same condition as the one used in (6).

7. On how fast the bound closes. Put u = −iβζ/(2π) and s = 1/2 − βη/(2π). Then b_n = (u − n − s)/(u + n + s). Away from the zeros, the recurrence of the gamma function gives

|B_N| = |Γ(s + u)/Γ(s − u)| · |Γ(N + s − u)/Γ(N + s + u)|.   (7)

By Stirling's formula the last factor is asymptotic to N^(−2 Re u). Therefore

|B_N| ~ |Γ(s + u)/Γ(s − u)| N^(−p),   p = βy/π = y/ω_0.   (8)

The bound falls as a power of N, with an exponent proportional to the height above the line Im z = η. For η ≤ ω_0/2 the poles of B_N, at z = i(2η − ω_n), lie outside Im z > 0. Then C B_N is itself admissible, has the N zeros and attains (5), so these premises allow no better bound.

ROUTE B: FOURIER SERIES AND MOMENTS

8. On the passage to imaginary time. Let two functions of the form (2) have the same Matsubara values for n ≥ 0. Their difference Δ has the form (2) with a real density α = A₁ − A₂, and M′ = ∫ |α| dx is finite. Introduce

K(τ, x) = exp(−τx)/(1 + exp(−βx)),   d(τ) = −∫ K(τ, x) α(x) dx.   (9)

For 0 ≤ τ ≤ β the kernel lies between 0 and 1: for x ≥ 0 its numerator is at most 1, and for x < 0 it is at most exp(−βx). So d is continuous by dominated convergence, and integrals over τ and x may be interchanged. Since exp(iω_n β) = −1,

∫₀^β exp(iω_n τ) K(τ, x) dτ = −1/(iω_n − x).   (10)

The transform (1) of d(τ) is therefore Δ(iω_n), for every integer n of either sign.

9. On the negative frequencies. The data cover n ≥ 0, whereas a Fourier series needs all n. Reality of α supplies the rest: ω_(−n−1) = −ω_n, and Δ(−iω_n) is the complex conjugate of Δ(iω_n), hence zero too. The functions exp(−iω_n τ)/√β form a complete orthonormal set on [0, β], being the ordinary Fourier basis multiplied by the phase exp(−iπτ/β). Parseval's theorem gives

∫₀^β d(τ)² dτ = (1/β) ∑_n |Δ(iω_n)|² = 0,   (11)

where n runs over all integers. Being continuous, d vanishes on the whole interval. The two functions thus coincide in imaginary time, and it remains to show that the kernel K loses no information.

10. On turning imaginary time into moments. Written about the midpoint of the interval, the kernel is

K(τ, x) = exp(−(τ − β/2)x)/[2 cosh(βx/2)].

For |τ − β/2| ≤ β/4 its k-th derivative in τ is at most |x|^k exp(−β|x|/4) in modulus, which is bounded in x. We may therefore differentiate (9) under the integral any number of times. Each derivative brings down a factor −x, and all derivatives of d vanish. At τ = β/2 this gives

∫ x^k w(x) dx = 0 for k = 0, 1, 2, …,   w(x) = α(x)/[2 cosh(βx/2)].   (12)

So w integrates every polynomial to zero.

11. On a spectrum of bounded extent. Suppose first that α vanishes outside a finite closed interval. By the Weierstrass theorem any continuous function φ on that interval is a uniform limit of polynomials. For each polynomial P, (12) gives

|∫ φ w dx| = |∫ (φ − P) w dx| ≤ (M′/2) max|φ − P|,

and the right side can be made arbitrarily small. Hence ∫ φ w dx = 0. For z off the real axis choose φ(x) = 2 cosh(βx/2)/(z − x). The integral is then Δ(z), so Δ(z) = 0.

12. On a spectrum with tails. On the whole real line the Weierstrass theorem is not available, and the decay supplied by the cosh takes its place. Let χ(t) = ∫ exp(itx) w(x) dx for real t. By (12), χ and all its derivatives vanish at t = 0. We have 1/[2 cosh(βx/2)] ≤ exp(−β|x|/2), and one term of the exponential series gives |x|^k exp(−β|x|/2) ≤ k! (2/β)^k. Thus, for every real t,

|d^k χ/dt^k| ≤ M′ k! (2/β)^k.   (13)

The Taylor remainder of order k at a distance r from any point is at most M′(2r/β)^k, which tends to zero for r < β/2. So χ vanishes for |t| < β/2. Expanding again about t = ±β/4, and continuing in steps of β/4, shows that χ vanishes for all t. A finite measure is determined by its Fourier transform, so w = 0. Then α = 0 and Δ = 0, which completes the second proof.

WHAT EACH ROUTE ASSUMES

13. On the premises of route A. It uses analyticity, a bound on one shifted half-plane, and the divergence of the sum of 1/ω_n. It uses no spectral representation and no reality condition, and it allows a constant term in F. Boundedness does the work for which decay as 1/z is sufficient.

Equal spacing served for the rate in comment 7 but is not needed for the proof. Any subset of the frequencies with a divergent sum of 1/ω_n will do: one may discard finitely many points, or keep every tenth. The Bose frequencies 2πn/β with n ≥ 1 qualify as well.

The divergence cannot be dropped. If the sum converges over a subset, as it does when n runs over the perfect squares, take η ≤ ω_0/2 and multiply the factors −b_n over that subset. Each differs from 1 by −2ζ/(ζ + ia_n), so the product converges locally uniformly. Its limit is admissible and vanishes at the retained points, but not identically.

14. On the premises of route B. It uses the representation (2), with real A of finite absolute weight, and the full set n ≥ 0, because Parseval's theorem needs a complete basis. A constant added to (2) must be removed first; by (3) it is the limit of F(iω_n) as n → ∞, so the data fix it. By comment 3 these premises imply those of route A.

Route B also yields a statement about imaginary time. The moments can be taken at any τ₀ inside (0, β), with the weight K(τ₀, x), and the smaller of τ₀ and β − τ₀ then replaces β/2 in (13). Hence F(τ) on any open subinterval of (0, β) already fixes A.

Neither route assumes A ≥ 0, and neither proves that a given sequence of numbers has an admissible continuation. Both assume infinitely many values, known without error. The remaining comments test the premises on one model.

15. On a Holstein self-energy that meets both sets of premises. Take a model of a two-dimensional semiconductor channel. Its band has a constant density of states ρ(ε) = 1/W per site and spin for −μ < ε < W − μ, and ρ = 0 elsewhere. The electrons couple locally, with strength g, to a dispersionless phonon of energy Ω and occupation n_B = 1/(exp(βΩ) − 1). With the static Hartree shift absorbed in the chemical potential, the self-energy of order g² is the product of the free electron and phonon propagators:

Σ(τ) = −g² ∫ ρ(ε) (1 − f(ε)) exp(−ετ) [(n_B + 1) exp(−Ωτ) + n_B exp(Ωτ)] dε.

Write each exponential exp(−xτ), with x = ε ± Ω, as (1 + exp(−βx)) K(τ, x), and use

(1 − f(ε)) (n_B + 1) [1 + exp(−β(ε + Ω))] = n_B + 1 − f(ε),
(1 − f(ε)) n_B [1 + exp(−β(ε − Ω))] = n_B + f(ε).

Then Σ(τ) = −∫ K(τ, x) A(x) dx, with

A(x) = g² ρ(x − Ω) [n_B + 1 − f(x − Ω)] + g² ρ(x + Ω) [n_B + f(x + Ω)].   (14)

This density is non-negative, has bounded support and has the weight M = g²(2n_B + 1). By (10), the function Σ(z) built from it through (2) has the right Matsubara values. By either route it is the unique continuation of that form.

Assume the model parameters Ω = 70 meV, g = 100 meV, W = 2 eV and μ = 50 meV. At T = 300 K, ω_0 = 81.2 meV, n_B = 0.0715 and √M = 107 meV. The model's Σ(iω_0) has the real part −15.1 meV and the imaginary part −7.39 meV.

16. On replacing iω_n by z too early. Define E(z) = ∫₀^β exp(zτ) Σ(τ) dτ. By (1) it takes the right value at every Matsubara point. Doing the τ integral without setting exp(βz) = −1 gives

E(z) = Σ(z) − (exp(βz) + 1) R(z),   R(z) = ∫ A(x) f(x)/(z − x) dx.   (15)

E is an entire function and is real on the real axis, so it would assign the model no spectral weight at all. The theorem excludes it through the growth condition. Since A has bounded support, zR(z) tends to the positive number ∫ A f dx as |z| → ∞. Thus |E| grows as exp(β Re z)/|z| towards the right along every horizontal line.

On the imaginary axis, however, |exp(βz) + 1| ≤ 2, and there E is bounded by const/|z| at large |z|. Decay along the imaginary axis alone therefore does not secure uniqueness.

17. On finitely many points. Suppose the values at n = 0, …, N − 1 are given. Choose an interval x = x_c + hv with h > 0 and −1 ≤ v ≤ 1, and put

Q(x) = (x² + ω_0²)(x² + ω_1²) … (x² + ω_(N−1)²).

Let Q_max be the largest value of Q on the interval, and P_m the Legendre polynomial of degree m = 2N + 1. For c > 0 define

δA(x) = c P_m(v) Q(x)/Q_max   (16)

on the interval, and δA = 0 outside it. For each given frequency, Q(x)/(iω_n − x) is a polynomial of degree 2N − 1, while Q itself has degree 2N. Both are orthogonal to P_m. Adding δA to A therefore changes neither the N values nor the total weight ∫ A dx.

Since |P_m| ≤ 1, we have |δA| ≤ c, with equality at the end of the interval farthest from x = 0. If A ≥ c on the interval, then A + δA and A − δA are both non-negative wherever A is. So no finite set of Matsubara values fixes a spectrum that has a positive lower bound on some interval, even when positivity and the weight are imposed.

18. On how little the other points notice. The change δΣ(z) is the integral (2) of δA. The quotient [Q(x) − Q(z)]/(z − x) is a polynomial in x of degree 2N − 1, so Q(x) may be replaced by Q(z) in that integral. Rodrigues' formula and m integrations by parts then give

δΣ(z) = c [Q(z)/Q_max] 2^(−m) h^(m+1) ∫ (1 − v²)^m/(z − x_c − hv)^(m+1) dv,   (17)

with v running from −1 to 1. At z = iω_n with n ≥ N, we have |z − x_c − hv| ≥ ω_n and |Q(iω_n)| ≤ ω_n^(2N), and the integral of (1 − v²)^m is below 2. Hence, at every Matsubara point,

|δΣ(iω_n)| ≤ c h^(2N+2)/(4^N Q_max ω_N²).   (18)

Since Q_max ≥ h^(2N), this tends to zero as N grows, while the largest value of |δA| stays at c. Uniqueness thus does not make the pointwise values of A depend continuously on the data.

In the model take h = Ω and x_c = 2h, so that the interval starts at x = Ω. There x − Ω lies in the band and f(x − Ω) ≤ 1/2, so (14) allows c = (g²/W)(n_B + 1/2) = 2.86 meV. With N = 4, the spectrum at the upper end, x = x_c + h, changes by 50 percent. The first four Matsubara values do not change, and none of the others changes by more than 1.5 × 10⁻¹⁰ meV. Monte Carlo estimates with error bars above that figure hold all these shifts within their error bars.

The rate (8) can be evaluated for the same model. Choose η = 10 meV and the point with Re z = Ω and Im z = 20 meV. Then p = 0.123, and (7) gives |B_N| = 0.658 for N = 10 and 0.373 for N = 1000. At large N, halving the bound (5) takes 279 times as many points.

19. On an exception among finite data sets. For A ≥ 0 with weight M > 0, the Cauchy–Schwarz inequality applied to (2) gives

|F(iω_0)|² ≤ M ∫ A(x)/(ω_0² + x²) dx = −M Im F(iω_0)/ω_0.   (19)

Equality requires 1/(iω_0 − x) to be constant on the support of A, so that A is a single delta function at some x₀. If M and F(iω_0) satisfy (19) with equality, these two data fix F(z) = M/(z − x₀) among all non-negative spectra. This is consistent with comment 17, because a delta function has no positive lower bound on an interval. For the Holstein model the left side of (19) is 0.273 times the right side, and its continuous spectrum (14) is fixed by the whole Matsubara sequence but by no finite part of it.